# Why a hexagonal shell wire has six corner states, degenerate 1-2-2-1: test program

```python
"""Corner states of a thin hexagonal shell wire.

Claim under test: with hard walls, thickness d and long facets (centre-line
side L), six orbital states lie below the straight-facet edge
E1 = hbar^2 pi^2/(2 m d^2). They sit at the corners, with degeneracies 1,2,2,1.
Point-well model: cosh(qL) - (kappa/q) sinh(qL) = cos(pi m/3),
E = E1 - hbar^2 q^2/2m, where kappa is the decay constant of a single corner.
Long facets: hopping t = (hbar^2/m) kappa A^2 exp(-kappa L), A = tail amplitude.

Grid: triangular lattice of unit spacing, N rows across the shell, so that
d = N sqrt(3)/2. Lattice coordinates (x, y) have basis vectors 60 degrees apart.
Energies called 'relative' are (E - E1)/E1, using the grid's own facet edge.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.sparse import coo_matrix, identity
from scipy.sparse.linalg import eigsh

ROOT3 = np.sqrt(3.0)


def grid_operator(mask):
    """Minus Laplacian with zero wave function outside the mask."""
    index = -np.ones(mask.shape, dtype=int)
    count = int(mask.sum())
    index[mask] = np.arange(count)
    rows, cols = [], []
    for dx, dy in ((1, 0), (0, 1), (1, -1)):
        neighbour = np.roll(index, (-dx, -dy), (0, 1))
        ok = mask & (neighbour >= 0)
        rows.append(index[ok])
        cols.append(neighbour[ok])
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    links = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(count, count))
    operator = 4.0 * identity(count) - (2.0 / 3.0) * (links + links.T)
    return operator.tocsc(), index


def lowest(operator, N, number, depth):
    """Lowest states; depth places the spectral shift below the facet edge."""
    edge = 8.0 / 3.0 * (1.0 - np.cos(np.pi / N))
    start = np.random.default_rng(5).normal(size=operator.shape[0])
    values, vectors = eigsh(operator, k=number, sigma=edge * (1.0 - depth),
                            which="LM", ncv=40, v0=start)
    order = np.argsort(values)
    relative = (values[order] - edge) * (N * ROOT3 / 2) ** 2 / np.pi ** 2
    return relative, vectors[:, order]


def single_bend(N, blunt=0.0):
    """One 60-degree bend with arms of 16 d; blunt = nominal tip cut, rounded to a grid row."""
    d = N * ROOT3 / 2
    arm = int(16 * d)
    x = np.arange(-arm - 1, N + 2)[:, None]
    y = np.arange(-arm - 1, arm + 2)[None, :]
    across = x + np.maximum(y, 0)
    mask = (across > 0) & (across < N) & (np.abs(y) <= arm)
    mask &= (x + y / 2) * 1.0 < N - blunt + 1e-9
    operator, index = grid_operator(mask)
    relative, vectors = lowest(operator, N, 2, 0.06)
    state = np.abs(vectors[:, 0]) / np.sqrt(ROOT3 / 2)

    def on_centre_line(distance):
        return state[index[N // 2 + arm + 1, -distance + arm + 1]]

    near, far = int(3 * d), int(5 * d)
    decay = np.log(on_centre_line(near) / on_centre_line(far)) / (far - near)
    tail_sq = on_centre_line(near) ** 2 * np.exp(2 * decay * near) * d / 2
    return relative, decay, tail_sq


def shell(N, M, depth):
    """Full hexagonal shell with outer side M and inner side M - N."""
    c = M + 1
    x = np.arange(-c, c + 1)[:, None]
    y = np.arange(-c, c + 1)[None, :]
    size = np.maximum(np.maximum(np.abs(x), np.abs(y)), np.abs(x + y))
    mask = (size < M) & (size > M - N)
    operator, index = grid_operator(mask)
    relative, vectors = lowest(operator, N, 8, depth)
    px, py = np.nonzero(mask)
    px, py = px - c, py - c
    rotated = index[-py + c, px + py + c]
    mirrored = index[px + py + c, -py + c]
    to_corner = np.minimum(np.minimum(np.abs(px), np.abs(py)), np.abs(px + py))
    corner = to_corner / size[mask] < 0.25
    rotation = np.sum(vectors * vectors[rotated], axis=0)
    mirror = np.sum(vectors * vectors[mirrored], axis=0)
    weight = np.sum(vectors[corner] ** 2, axis=0)
    return relative, rotation, mirror, weight, corner.mean()


def check_sequence(levels, smallest_gap):
    assert abs(levels[2] - levels[1]) < 1e-8
    assert abs(levels[4] - levels[3]) < 1e-8
    for low, high in ((0, 1), (2, 3), (4, 5), (5, 6)):
        assert levels[high] - levels[low] > smallest_gap


def extrapolate(middle, fine):
    """Re-entrant corner of 240 degrees: grid error falls as spacing^(3/2)."""
    return fine + (fine - middle) / (2 ** 1.5 - 1)


# ---- Trial-function proof that a bend binds (lengths in units of d) ----
tau = np.tan(np.pi / 6)
k = np.pi


def trial_functional(eps, eta, mu):
    return (eps * (1 + tau**2) / 4
            + eta**2 * (mu**2 * (1 + tau**2) + 3 * k**2) / (4 * mu)
            - 8 * tau * eta / 3 * (mu - eps) / (mu + eps))


def trial_norm(eps, eta, mu):
    return 1 / (4 * eps) + eta**2 / (4 * mu)


def trial_wave(s, y, eps, eta, mu):
    sigma = s + (y - 0.5) * tau
    return (np.exp(-eps * sigma) * np.sin(k * y)
            + eta * np.exp(-mu * sigma) * np.sin(2 * k * y))


sample = (0.3, 0.2, 4.0)
gy, wy = np.polynomial.legendre.leggauss(40)
gs, ws = np.polynomial.legendre.leggauss(300)
yy = ((gy + 1) / 2)[:, None]
ss = 30 * (gs + 1)[None, :] - (yy - 0.5) * tau
area = (wy / 2)[:, None] * (30 * ws)[None, :]
step = 1e-5
slope_s = (trial_wave(ss + step, yy, *sample)
           - trial_wave(ss - step, yy, *sample)) / (2 * step)
slope_y = (trial_wave(ss, yy + step, *sample)
           - trial_wave(ss, yy - step, *sample)) / (2 * step)
wave = trial_wave(ss, yy, *sample)
Q_quadrature = np.sum(area * (slope_s**2 + slope_y**2 - k**2 * wave**2))
assert abs(Q_quadrature - trial_functional(*sample)) < 1e-5
assert abs(np.sum(area * wave**2) - trial_norm(*sample)) < 1e-6


def trial_energy(logs):
    p = np.exp(logs)
    return trial_functional(*p) / trial_norm(*p) / k**2


best = minimize(trial_energy, np.log([0.25, 0.2, 4.5]), method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-12, "maxiter": 2000})
trial_binding = -best.fun
assert trial_binding > 0

# ---- Many oblique modes: second, independent road to the bend energy ----
rates = np.array([0.2, 0.4, 0.8, 2.0, 5.0, 12.0, 30.0])
modes = np.arange(1, 15)
n = np.repeat(modes, len(rates))[:, None].astype(float)
nu = np.tile(rates, len(modes))[:, None]
m_, nu_ = n.T, nu.T
odd = (n + m_) % 2 == 1
cos_sin = np.where(odd, 2 * m_ / np.where(odd, m_**2 - n**2, 1.0), 0.0) / k
same = (n == m_) / 2.0
stiff = (same * ((1 + tau**2) * nu * nu_ + k**2 * n * m_)
         - tau * k * (n * nu_ * cos_sin + m_ * nu * cos_sin.T)) / (nu + nu_)
mass_matrix = same / (nu + nu_)
mode_binding = 1 - eigh(stiff, mass_matrix, eigvals_only=True)[0] / k**2

# ---- Single bend on three grids ----
bends = {N: single_bend(N) for N in (10, 20, 40)}
b10, b20, b40 = (-bends[N][0][0] for N in (10, 20, 40))
binding = extrapolate(b20, b40)
grid_ratio = (b20 - b10) / (b40 - b20)
assert 2.2 < grid_ratio < 4.2
for N in bends:
    assert bends[N][0][0] < 0 < bends[N][0][1]      # exactly one bound state
assert trial_binding < binding
assert 0.9 * binding < mode_binding < 1.02 * binding
kappa_d = np.pi * np.sqrt(binding)
d40 = 40 * ROOT3 / 2
assert abs(bends[40][1] * d40 / (np.pi * np.sqrt(b40)) - 1) < 0.01
tail_ratio = bends[40][2] / bends[40][1]
assert abs(tail_ratio - 1) < 0.15

# ---- Example shell: outer side 9 rows-units per row, on two grids ----
coarse = shell(20, 180, 2 * b20)
fine = shell(40, 360, 2 * b40)
levels = extrapolate(coarse[0], fine[0])
check_sequence(fine[0], 1e-4)
assert levels[5] < 0 < levels[6]
rotation, mirror, weight, corner_area = fine[1:]
characters = [rotation[0], rotation[1:3].sum(), rotation[3:5].sum(), rotation[5]]
assert np.allclose(characters, [1, 1, -1, -1], atol=1e-6)
assert abs(mirror[5] - 1) < 1e-6 and abs(mirror[6] + 1) < 1e-6
assert min(weight[:6]) > 0.7 and weight[6] < 0.5
L_over_d = 8.5 * 2 / ROOT3


def point_well_level(m):
    kL = kappa_d * L_over_d

    def condition(z):
        return np.cosh(z) - kL / z * np.sinh(z) - np.cos(np.pi * m / 3)
    z = brentq(condition, 1e-5, 2 * kL + 5)
    return -(z / L_over_d) ** 2 / np.pi**2


point_levels = np.array([point_well_level(m) for m in range(4)])
group_levels = np.array([levels[0], levels[1:3].mean(),
                         levels[3:5].mean(), levels[5]])
assert np.max(np.abs(point_levels - group_levels)) < 0.05 * binding

# ---- Long facets: hopping law and gaps t, 2t, t ----
N, d20 = 20, 20 * ROOT3 / 2
kappa20, tail20 = bends[20][1], bends[20][2]
long_side = 416
far_levels = shell(N, long_side + N // 2, 1.3 * b20)[0]
check_sequence(far_levels, 1e-7)
long_gaps = np.array([far_levels[1] - far_levels[0],
                      far_levels[3] - far_levels[2],
                      far_levels[5] - far_levels[4]])
hop = 2 * kappa20 * tail20 * np.exp(-kappa20 * long_side) * d20**2 / np.pi**2
width_ratio = (far_levels[5] - far_levels[0]) / (4 * hop)
assert abs(width_ratio - 1) < 0.05
gap_ratios = long_gaps / long_gaps[0]
assert np.allclose(gap_ratios, [1, 2, 1], rtol=0.1)

# ---- How long must a facet be for the sixth state to stay bound? ----
sides, sixth = [], []
for factor in (0.85, 1.15):
    side = int(round(factor * 2 / kappa20))
    sides.append(side / d20)
    sixth.append(shell(N, side + N // 2, 0.06)[0][5])
assert sixth[0] > 0 > sixth[1]
critical = sides[0] + (sides[1] - sides[0]) * sixth[0] / (sixth[0] - sixth[1])
short = shell(N, 62, 0.06)
check_sequence(short[0], 1e-4)
assert short[0][5] > 0 and short[3][0] < weight[0]

# ---- Numbers for a GaAs-like shell (rough typical parameters) ----
mass, d_nm, barrier, alpha, eps_r = 0.067, 10.0, 0.25, 0.65, 13.0
step_nm, blunt_nm = 0.2, 2.0
L_nm = L_over_d * d_nm
h2_2m = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e21   # meV nm^2
E1 = h2_2m * (np.pi / d_nm) ** 2
width = (levels[5] - levels[0]) * E1
step_shift = h2_2m * np.pi**2 * (1 / (d_nm - step_nm) ** 2 - 1 / d_nm**2)
well = np.sqrt(barrier * 1e3 / h2_2m) * d_nm / 2
root = brentq(lambda z: z * np.tan(z) - np.sqrt(well**2 - z**2),
              1e-6, min(np.pi / 2 - 1e-9, well))
E_finite = h2_2m * (2 * root / d_nm) ** 2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e12 / (eps_r * L_nm)
field = width / (2 * L_nm) * 1e4
kT = const.k / const.e * 1e3
blunted = -single_bend(20, blunt_nm / d_nm * d20)[0][0]
assert 0 < blunted < b20

print(f"mass {mass} m_e, thickness d {d_nm:.1f} nm")
print(f"centre-line side L {L_nm:.1f} nm, L/d {L_over_d:.3f}")
print(f"outer side {L_nm + d_nm / ROOT3:.1f} nm")
print(f"facet edge E1 {E1:.2f} meV")
print(f"bend binding/E1, two-term trial bound {trial_binding:.5f}")
print(f"bend binding/E1, 14 oblique modes {mode_binding:.5f}")
print(f"bend binding/E1, grids 10 20 40: {b10:.5f} {b20:.5f} {b40:.5f}")
print(f"bend binding/E1, extrapolated {binding:.5f}")
print(f"grid error ratio {grid_ratio:.2f} (3/2 power: {2**1.5:.2f})")
print(f"bend binding {binding * E1:.3f} meV")
print(f"kappa d {kappa_d:.4f}, decay length {d_nm / kappa_d:.1f} nm")
print(f"kappa L {kappa_d * L_over_d:.3f}")
print(f"A^2/kappa of corner state {tail_ratio:.4f}")
print("label m, degeneracy, E-E1 full shell, point wells (meV)")
for m, g in enumerate((1, 2, 2, 1)):
    print(f"  {m}  {g}  {group_levels[m] * E1:.3f}  {point_levels[m] * E1:.3f}")
print(f"seventh state E-E1 {levels[6] * E1:.3f} meV")
print("gaps in the group (meV):", np.round(np.diff(group_levels) * E1, 3))
print(f"width of six-state group {width:.3f} meV")
print("rotation characters of groups:", np.round(characters, 4))
print(f"corner parity, states 6 and 7: {mirror[5]:.3f} {mirror[6]:.3f}")
print(f"area share of corner regions {corner_area:.3f}")
group_weight = [weight[0], weight[1:3].mean(), weight[3:5].mean(), weight[5]]
print("corner weight, m=0..3:", np.round(group_weight, 3))
print(f"corner weight, seventh state {weight[6]:.3f}")
print(f"long shell L/d {long_side / d20:.2f}, gap ratios",
      np.round(gap_ratios, 3))
print(f"long shell width / 4t {width_ratio:.4f}")
print(f"linear overestimate of sixth-state threshold L/d {critical:.2f} (20-row grid)")
print(f"point-well estimate 2/(kappa d) {2 / (kappa20 * d20):.2f} (same grid)")
print(f"short shell, same grid, L/d {52 / d20:.2f}: (E6-E1)/E1 {short[0][5]:.4f}")
print(f"short shell ground-state corner weight {short[3][0]:.3f}")
print(f"thickness step {step_nm} nm shifts E1 by {step_shift:.2f} meV")
print(f"barrier {barrier} eV: facet edge {E_finite:.2f} meV")
print(f"nonparabolicity {alpha}/eV times E1: {alpha * E1 / 1e3:.3f}")
print(f"Coulomb, adjacent corners, eps {eps_r:.0f}: {coulomb:.2f} meV")
print(f"field with drop over 2L equal to width {field:.1f} V/cm")
print(f"kT at 4.2 K {4.2 * kT:.3f} meV, at 300 K {300 * kT:.2f} meV")
print(f"nominal tip cut {blunt_nm} nm, smaller on this coarse grid: binding x {blunted / b20:.3f}")
print("tests ok")
```

Printed output:

```
mass 0.067 m_e, thickness d 10.0 nm
centre-line side L 98.1 nm, L/d 9.815
outer side 103.9 nm
facet edge E1 56.12 meV
bend binding/E1, two-term trial bound 0.00765
bend binding/E1, 14 oblique modes 0.01489
bend binding/E1, grids 10 20 40: 0.01266 0.01428 0.01486
bend binding/E1, extrapolated 0.01518
grid error ratio 2.79 (3/2 power: 2.83)
bend binding 0.852 meV
kappa d 0.3871, decay length 25.8 nm
kappa L 3.799
A^2/kappa of corner state 1.0395
label m, degeneracy, E-E1 full shell, point wells (meV)
  0  1  -0.923  -0.920
  1  2  -0.888  -0.887
  2  2  -0.808  -0.810
  3  1  -0.760  -0.763
seventh state E-E1 0.597 meV
gaps in the group (meV): [0.035 0.081 0.048]
width of six-state group 0.163 meV
rotation characters of groups: [ 1.  1. -1. -1.]
corner parity, states 6 and 7: 1.000 -1.000
area share of corner regions 0.499
corner weight, m=0..3: [0.806 0.824 0.877 0.917]
corner weight, seventh state 0.175
long shell L/d 24.02, gap ratios [1.    2.006 1.006]
long shell width / 4t 0.9973
linear overestimate of sixth-state threshold L/d 5.63 (20-row grid)
point-well estimate 2/(kappa d) 5.31 (same grid)
short shell, same grid, L/d 3.00: (E6-E1)/E1 0.0595
short shell ground-state corner weight 0.557
thickness step 0.2 nm shifts E1 by 2.31 meV
barrier 0.25 eV: facet edge 32.77 meV
nonparabolicity 0.65/eV times E1: 0.036
Coulomb, adjacent corners, eps 13: 1.13 meV
field with drop over 2L equal to width 8.3 V/cm
kT at 4.2 K 0.362 meV, at 300 K 25.85 meV
nominal tip cut 2.0 nm, smaller on this coarse grid: binding x 0.321
tests ok
```
